\section*{Why PBE0 gaps exceed HSE06 gaps by about 0.8 eV}

\section{The shift and its size}

Compute the gap between the highest occupied and lowest empty orbital of a molecule twice, once with PBE0 and once with HSE06. In the def2-SVP basis, N$_2$ (bond length 1.10~\AA) gives 11.66 and 10.84~eV. Formaldehyde gives 6.58 and 5.77~eV.\footnote{C--O distance 1.21~\AA; hydrogens 0.94~\AA\ to either side of the C--O axis and 0.59~\AA\ behind carbon. All molecular numbers in this text refer to this one basis and are not basis-set limits.} The gaps differ by almost a factor of two, yet PBE0 lies above HSE06 by 0.82~eV in one case and 0.81~eV in the other. Why is the shift nearly the same?

The two functionals contain the same fraction $a=1/4$ of exact exchange, but HSE06 restricts it to short distances. The part left out acts on the orbitals almost as a constant times the projector on occupied states. It therefore separates occupied from empty levels by an amount set by the functional,
\begin{equation}
\Delta E_g\equiv E_g^{\rm PBE0}-E_g^{\rm HSE06}\simeq \frac{2a\omega}{\sqrt\pi},
\label{eq:main}
\end{equation}
where $\omega=0.11~\mathrm{bohr}^{-1}$ is the range-separation parameter. In hartree atomic units, $2\omega/\sqrt\pi=0.1241$; multiplied by $1/4$ this is 0.0310~hartree, or 0.84~eV. Equation~(\ref{eq:main}) is the leading term for small $\omega$ in a system with a gap, apart from an $\omega$-independent mismatch between the two semilocal parts, described below, that changes the molecular gap differences by a few meV. ``Gap'' means a difference of orbital energies, not an optical excitation energy.

\section{What differs between the functionals}

Split the Coulomb interaction into short-range (SR) and long-range (LR) parts,
\begin{equation}
\frac1r=\frac{\operatorname{erfc}(\omega r)}{r}+w(r),\qquad w(r)=\frac{\operatorname{erf}(\omega r)}{r}.
\end{equation}
With X denoting exact exchange, the exchange-correlation energies are
\begin{align}
E^{\rm PBE0}&=aE_{\rm X}^{\rm SR}+aE_{\rm X}^{\rm LR}+(1-a)\left(E_{\rm PBE}^{\rm SR}+E_{\rm PBE}^{\rm LR}\right)+E_c,\\
E^{\rm HSE06}&=aE_{\rm X}^{\rm SR}+(1-a)E_{\rm PBE}^{\rm SR}+E_{\rm PBE}^{\rm LR}+E_c .
\end{align}
The short-range terms and the correlation energy $E_c$ cancel on subtraction. Since $(1-a)-1=-a$,
\begin{equation}
E^{\rm PBE0}-E^{\rm HSE06}=a\left(E_{\rm X}^{\rm LR}-E_{\rm PBE}^{\rm LR}\right).
\label{eq:diff}
\end{equation}
PBE0 thus replaces a quarter of the long-range PBE exchange by exact exchange. Both terms shift the levels.

\section{Exact exchange becomes a projector}

From $\operatorname{erf}(x)=(2/\sqrt\pi)(x-x^3/3+\dots)$,
\begin{equation}
w(r)=w_0\left(1-\frac{\omega^2r^2}{3}+\dots\right),\qquad w_0=\frac{2\omega}{\sqrt\pi}.
\label{eq:kernel}
\end{equation}
The long-range interaction is finite and flat at the origin, on the scale $1/\omega=9.1$~bohr.

For a closed shell, let $\gamma(\mathbf r,\mathbf r')=\sum_j^{\rm occ}\phi_j(\mathbf r)\phi_j^*(\mathbf r')$ be the density matrix of one spin. It is the kernel of the projector $P$ on occupied orbitals. The exchange operator is
\begin{equation}
(K\phi)(\mathbf r)=-\int\gamma(\mathbf r,\mathbf r')\,w(|\mathbf r-\mathbf r'|)\,\phi(\mathbf r')\,d\mathbf r' .
\end{equation}
If $\gamma$ has decayed before $w$ departs from $w_0$, the interaction can be taken out of the integral:
\begin{equation}
K\simeq-w_0P .
\end{equation}
An occupied orbital has $P\phi=\phi$ and moves down by $w_0$. An empty orbital has $P\phi=0$ and stays put. The condition concerns the range of $\gamma$, not the size of the system or the extent of $\phi$. In an insulator $\gamma$ decays exponentially, so the argument also holds for a crystal much larger than $1/\omega$, provided the decay length is short compared with $1/\omega$.

\section{Semilocal exchange moves all levels together}

Exchange surrounds each electron with a hole containing one missing electron, and the model hole behind the range-separated PBE energy obeys this sum rule. If the hole is compact compared with $1/\omega$, each electron contributes $-w_0/2$, where the half avoids double counting. For $N$ electrons,
\begin{equation}
E_{\rm PBE}^{\rm LR}\simeq-\frac{\omega}{\sqrt\pi}N,
\qquad
v_{\rm PBE}^{\rm LR}=\frac{\delta E_{\rm PBE}^{\rm LR}}{\delta n}\simeq-\frac{\omega}{\sqrt\pi}.
\end{equation}
This potential is a constant and cannot change a gap.

The uniform gas shows how good the constant is. The Fourier transform of $w$ is $4\pi e^{-q^2/4\omega^2}/q^2$. The hole's transform is minus the overlap fraction of two Fermi spheres displaced by $q$, which is $1-3q/4k_F+q^3/16k_F^3$ for $q<2k_F$. With $4\pi q^2dq/(2\pi)^3\times4\pi/q^2=(2/\pi)dq$, the exchange energy per electron is
\begin{align}
\varepsilon^{\rm LR}&\simeq-\frac12\,\frac2\pi\int_0^\infty e^{-q^2/4\omega^2}\left(1-\frac{3q}{4k_F}+\frac{q^3}{16k_F^3}\right)dq\nonumber\\
&=-\frac{\omega}{\sqrt\pi}+\frac{3\omega^2}{2\pi k_F}-\frac{\omega^4}{2\pi k_F^3},
\end{align}
because the three Gaussian integrals are $\sqrt\pi\,\omega$, $2\omega^2$ and $8\omega^4$. Extending the integral beyond $2k_F$ costs a term exponentially small in $k_F^2/\omega^2$. To obtain the potential, differentiate $n\varepsilon^{\rm LR}$ with respect to $n\propto k_F^3$. The second term of $n\varepsilon^{\rm LR}$ scales as $n^{2/3}$ and gains a factor $2/3$; the third is independent of $n$ and drops out:
\begin{equation}
v^{\rm LR}=-\frac{\omega}{\sqrt\pi}+\frac{\omega^2}{\pi k_F}.
\end{equation}
For $k_F=0.7$ and $1.4~\mathrm{bohr}^{-1}$ this gives $-1.54$ and $-1.61$~eV, against the limit $-1.69$~eV. After multiplication by $a$, the variation between these densities is about 0.02~eV. The estimate fails in tails so dilute that $k_F$ is comparable with $\omega$, and gradient terms are absent from it.

\section{The two edges move apart}

By Eq.~(\ref{eq:diff}), the one-electron operators differ to first order in $\omega$ by
\begin{equation}
h^{\rm PBE0}-h^{\rm HSE06}\simeq a\left(-\frac{2\omega}{\sqrt\pi}P+\frac{\omega}{\sqrt\pi}\right).
\label{eq:op}
\end{equation}
Occupied levels move by $a(-2+1)\omega/\sqrt\pi=-a\omega/\sqrt\pi$ and empty levels by $+a\omega/\sqrt\pi$, that is, by $\mp0.42$~eV. Their separation grows by $2a\omega/\sqrt\pi$, which is Eq.~(\ref{eq:main}).

The operator in Eq.~(\ref{eq:op}) does not mix occupied with empty orbitals. The orbitals that solve one problem therefore solve the other at this order, and the density does not respond.

Table~\ref{tab:mol} resolves the molecular shifts. The two parts are expectation values of the difference operator in fixed PBE0 orbitals; the last column comes from two separate self-consistent calculations.

\begin{table}[h]
\caption{Level shifts, PBE0 minus HSE06, in eV.}
\label{tab:mol}
\begin{tabular}{llrrr}
 & Level & Exact part & Semilocal part & Self-consistent\\
N$_2$ & HOMO & $-0.833$ & $0.426$ & $-0.424$\\
 & LUMO & $-0.011$ & $0.426$ & $0.399$\\
H$_2$CO & HOMO & $-0.825$ & $0.426$ & $-0.410$\\
 & LUMO & $-0.012$ & $0.414$ & $0.395$
\end{tabular}
\end{table}

Exact exchange acts on the HOMO and hardly touches the LUMO, as a projector should. The semilocal part raises both by nearly the same amount. For N$_2$ the fixed-orbital shifts are $-0.833+0.426=-0.407$ and $-0.011+0.426=0.415$~eV, so the gap grows by 0.82~eV. Relaxation of the orbitals lowers both levels by a further 0.02~eV and leaves the gap change at 0.82~eV.

Some semilocal entries slightly exceed the limit of 0.422~eV, whereas the uniform-gas correction would reduce it. The excess comes from a small mismatch: the model hole used in HSE06 does not reproduce PBE exchange exactly, even without range separation. In these four levels the mismatch adds 0.005 to 0.012~eV. The long-range part alone is 0.409 to 0.416~eV, below the limit.

\section{Why the shift falls below the limit}

The next term of Eq.~(\ref{eq:kernel}) gives the leading correction to the exact-exchange part. Write $|\mathbf r-\mathbf r'|^2=r^2+r'^2-2\mathbf r\cdot\mathbf r'$. For any orbital $\phi$,
\begin{equation}
\langle\phi|K|\phi\rangle\simeq-w_0\left[\langle\phi|P|\phi\rangle-\frac{\omega^2}{3}\left(2\,\mathrm{Re}\langle\phi|r^2P|\phi\rangle-2\langle\phi|\mathbf r\cdot P\mathbf r|\phi\rangle\right)\right].
\end{equation}
For the occupied edge $v$, $P|v\rangle=|v\rangle$; for the empty edge $c$, $P|c\rangle=0$. Hence
\begin{align}
\langle v|K|v\rangle&\simeq-w_0\left(1-\tfrac23\omega^2D_v\right), & D_v&=\langle v|\mathbf r\cdot(1-P)\mathbf r|v\rangle,\\
\langle c|K|c\rangle&\simeq-w_0\,\tfrac23\omega^2D_c, & D_c&=\langle c|\mathbf r\cdot P\mathbf r|c\rangle .
\end{align}
Subtracting the first from the second and multiplying by $a$,
\begin{equation}
\Delta E_g^{\rm X}\simeq\frac{2a\omega}{\sqrt\pi}\left[1-\frac{2\omega^2}{3}(D_v+D_c)\right].
\label{eq:corr}
\end{equation}
$D_v$ and $D_c$ are sums of squared transition dipoles from each edge to the states on the other side of the gap. For N$_2$ they are 1.78 and 1.75~bohr$^2$. The relative loss is $\tfrac23(0.11)^2(3.53)=0.028$, and $0.844(1-0.028)=0.82$~eV, in agreement with the exact parts in Table~\ref{tab:mol}. This term is not always the whole loss: for H$_2$CO the exact part falls 0.031~eV below the limit, the unequal semilocal shifts remove a further 0.012~eV, and relaxation returns 0.004~eV.

For fixed orbitals the exact part cannot exceed the limit. The Fourier transform of $w$ is positive, so each exchange integral
\begin{equation}
I_{\phi j}=\iint\phi^*(\mathbf r)\phi_j(\mathbf r)\,w(|\mathbf r-\mathbf r'|)\,\phi_j^*(\mathbf r')\phi(\mathbf r')\,d\mathbf r\,d\mathbf r'
\end{equation}
is non-negative. Summed over a complete set of $j$, it gives $w(0)=w_0$. The occupied sum for $v$ is therefore at most $w_0$, and that for $c$ is at least zero. The gap shift is $a$ times their difference, hence at most $aw_0$.

\section{Small gaps}

A dimerized ring shows what happens in an extended system. Take 400 sites spaced by $d=2.5$~bohr, 1000~bohr in all, with one electron per site and alternating hopping elements $-t_1$ and $-t_2$, $t_1>t_2$. In this model the exchange matrix is $-P_{ij}w(|i-j|d)$, with distances measured the shorter way round.

The edge states have amplitudes $(1,\pm1)/\sqrt2$ on each strongly bonded pair, with a sign change from pair to pair. Their energies are $\mp(t_1-t_2)$. The commutator $[x,H]_{ij}=(x_i-x_j)H_{ij}$ between them collects $dt_1$ from the bond within a pair and $dt_2$ from the bond between pairs. It also equals the transition dipole times the energy difference, up to sign. Therefore
\begin{equation}
|x_{cv}|=\frac{d(t_1+t_2)}{2(t_1-t_2)},
\end{equation}
which grows as the gap closes.

Diagonalizing the ring and evaluating the exchange shift in its edge states gives 0.82, 0.79, 0.68 and 0.42~eV for $t_1/t_2=10$, 3, 1.5 and 1.1. The ring is about a hundred times longer than $1/\omega$, yet with a large gap the shift stays close to 0.84~eV. At $t_1/t_2=1.1$, where the gap is 5\% of the total band width, half of it is gone. Equation~(\ref{eq:corr}), with $D_v=D_c=|x_{cv}|^2$ in a long ring, needs $|x_{cv}|\ll1/\omega$. It gives 0.81 and 0.76~eV for $t_1/t_2=10$ and 3, but only 0.31~eV at $t_1/t_2=1.5$, where $|x_{cv}|=6.25$~bohr. At $t_1/t_2=1.1$ the dipole is 26~bohr and the expansion has no meaning. At $t_1=t_2$ a translation by one site turns one edge state into the other, and in an infinite ring the shift vanishes.

\section{Use in practice}

For small molecules with compact edge states, add about 0.8~eV to an HSE06 gap to estimate the PBE0 gap. Expect less when the edge states have large transition dipoles across the gap, as they do in the ring when its gap closes. Common semiconductors belong to this case: with empirical-pseudopotential bands the exact-exchange part of the shift is about 0.64~eV for Si, 0.54~eV for GaAs and 0.69~eV for ZnS, although the gap of ZnS exceeds 3~eV. For such crystals 0.84~eV is a ceiling on that part, not an estimate of it. The rule also assumes that both edge states lie where $k_F$ is well above $\omega$; a diffuse empty level in a dilute tail samples a semilocal potential that is no longer constant, and the estimate does not cover it. Do not use the rule for metals. At fixed $a$, changing $\omega$ by $\delta\omega$ changes a screened-hybrid gap by about $-2a\,\delta\omega/\sqrt\pi$, since a larger $\omega$ removes more exact exchange. This slope is the small-$\omega$ limit: differentiating Eq.~(\ref{eq:corr}) multiplies it by $1-2\omega^2(D_v+D_c)$, a loss of 9\% for N$_2$ at $\omega=0.11~\mathrm{bohr}^{-1}$ that grows with $\omega$ and with the dipoles.

In a periodic PBE0 calculation, the shift comes mostly from small wave vectors: those below $2\omega=0.22~\mathrm{bohr}^{-1}$ supply $\operatorname{erf}(1)=84\%$ of $w_0$, and they surround the singularity of the Coulomb interaction at $q=0$. A coarse $k$-point mesh needs a proper treatment of this singularity, or much of the shift can be lost. If a PBE0--HSE06 difference in a wide-gap insulator is far below 0.7~eV, check the treatment of this singularity as well as the character of the edge states.

The rule says how far apart the two functionals lie, not which is closer to experiment.
